**Level filling at ensemble minima: density functionals and Hartree-Fock**

The program minimizes energies over density matrices $\gamma$ with $0\le\gamma\le1$ and $\operatorname{Tr}\gamma=N$, for spinless fermions on the twelve vertices of an icosahedron. At a minimum, levels of the effective Hamiltonian are full below the chemical potential $\mu$, empty above it and fractional only at it. For the Hartree density functional with $N=2$, the program asserts agreement with the closed forms for the energy and $\mu$, shell occupations of 1/3, and a higher energy with a hole below an occupied level for the best determinant found. With shifted site energies it asserts that three unequally occupied levels coincide at $\mu$ and that $dE/dN=\mu$ within the stated tolerance. It also asserts the filling order for one nonconvex functional with local exchange. For Hartree-Fock with the same repulsion, it asserts integer occupations at $N=2$ and a gap no smaller than $J-K$, the direct minus exchange repulsion of the frontier orbitals. The output shows a gap of 1.5366 eV against $J-K=1.5000$ eV, and a single isolated fractional level at $N=2.5$. Ensemble minima are sought by projected gradients. No order of filling is put in, but any fixed point of the iteration satisfies the filling rule by construction, so the asserted order confirms convergence and is not an independent test of the rule.

## Program and output

```python
"""
Result under test
  Density functional E[g] = Tr(h0 g) + G[rho], minimized over 0 <= g <= 1, Tr g = N:
  levels of the effective Hamiltonian are full below mu, empty above mu, and
  fractional only at mu.  Hartree-Fock with a positive repulsion W instead gives
  a determinant (integer N) with gap >= J - K > 0.
Symbols
  g    one-particle density matrix, rho = its diagonal (site densities)
  h0   hopping plus site energies, W = repulsion matrix, all energies in eV
  D    Hartree curvature for moving one particle from level i to level a
  J-K  direct minus exchange repulsion of levels i and a
Model: spinless fermions on the 12 vertices of an icosahedron.
Ensemble minima are sought by projected gradients, whose fixed points satisfy
the filling rule by construction.
"""
import numpy as np
from scipy.optimize import minimize

rng = np.random.default_rng(7)
golden = (1 + np.sqrt(5)) / 2
vertices = []
for s in (1, -1):
    for q in (golden, -golden):
        vertices += [(0, s, q), (s, q, 0), (q, 0, s)]
vertices = np.array(vertices, float)
vertices /= np.linalg.norm(vertices[0])
M = len(vertices)
# distance class: 0 same site, 1 neighbour, 2 second neighbour, 3 opposite site
shell = np.digitize(1 - vertices @ vertices.T, [0.3, 1.0, 1.7])
hopping = 1.0
repulsion = np.array([4.0, 2.0, 1.0, 0.8])
W = repulsion[shell]
adjacency = (shell == 1).astype(float)
h_sym = -hopping * adjacency
N = 2


def hartree(g, h0):
    rho = np.diag(g).real
    v = W @ rho
    return np.sum(h0 * g.T).real + 0.5 * rho @ v, h0 + np.diag(v)


def hartree_fock(g, h0):
    energy, heff = hartree(g, h0)
    return energy - 0.5 * np.sum(W * abs(g) ** 2), heff - W * g


exchange_strength = 4.0


def local_exchange(g, h0):
    energy, heff = hartree(g, h0)
    rho = np.maximum(np.diag(g).real, 0)
    energy -= 0.75 * exchange_strength * np.sum(rho ** (4 / 3))
    return energy, heff - np.diag(exchange_strength * rho ** (1 / 3))


def project(a, number):
    """Nearest matrix with eigenvalues in [0, 1] and the given trace."""
    lam, c = np.linalg.eigh(a)
    b = np.sort(np.concatenate([lam, lam - 1]))
    count = np.clip(lam[None, :] - b[:, None], 0, 1).sum(axis=1)
    shift = np.interp(number, count[::-1], b[::-1])
    return (c * np.clip(lam - shift, 0, 1)) @ c.conj().T


def random_start(number, is_complex=False):
    a = rng.normal(size=(M, M))
    if is_complex:
        a = a + 1j * rng.normal(size=(M, M))
    return project(0.05 * (a + a.conj().T), number)


def ensemble_minimum(functional, h0, number, is_complex=False, steps=3000):
    g = random_start(number, is_complex)
    for _ in range(steps):
        new = project(g - 0.2 * functional(g, h0)[1], number)
        change = np.linalg.norm(new - g)
        g = new
        if change < 1e-12:
            break
    energy, heff = functional(g, h0)
    return energy, g, heff


def level_groups(g, heff, tol=1e-6):
    """Energies of full, fractional and empty levels, and fractional occupations."""
    n, c = np.linalg.eigh(g)
    masks = (n > 1 - tol, (n >= tol) & (n <= 1 - tol), n < tol)
    out = []
    for m in masks:
        block = c[:, m].conj().T @ heff @ c[:, m]
        out.append(np.linalg.eigvalsh(block) if m.any() else np.array([]))
    return out[0], out[1], out[2], n[masks[1]]


def commutator(g, heff):
    return np.linalg.norm(g @ heff - heff @ g)


def best_determinant(functional, h0, starts=16):
    def unpack(x):
        orb = (x[:M * N] + 1j * x[M * N:]).reshape(M, N)
        inv = np.linalg.inv(orb.conj().T @ orb)
        return orb, inv, orb @ inv @ orb.conj().T

    def value(x):
        orb, inv, p = unpack(x)
        energy, heff = functional(p, h0)
        d = heff @ orb @ inv
        d = d - p @ d
        return energy, 2 * np.concatenate([d.real.ravel(), d.imag.ravel()])

    runs = [minimize(value, rng.normal(size=2 * M * N), jac=True, method="BFGS",
                     options={"gtol": 1e-7, "maxiter": 400}) for _ in range(starts)]
    best = min(runs, key=lambda r: r.fun)
    p = unpack(best.x)[2]
    return best.fun, p, functional(p, h0)[1]


def frontier(p, heff):
    """Highest occupied and lowest empty level of a determinant."""
    c = np.linalg.eigh(p)[1]
    occ, emp = c[:, -N:], c[:, :-N]
    eo, uo = np.linalg.eigh(occ.conj().T @ heff @ occ)
    ee, ue = np.linalg.eigh(emp.conj().T @ heff @ emp)
    return eo[-1], occ @ uo[:, -1], ee[0], emp @ ue[:, 0]


# --- geometry and the threefold shell
assert np.allclose(adjacency @ vertices, np.sqrt(5) * vertices)
axes = [np.outer(r, r).ravel() for r in vertices]
axis_rank = np.linalg.matrix_rank(np.array(axes), tol=1e-8)
assert axis_rank == 6
w_min = np.linalg.eigvalsh(W)[0]
assert w_min > 0 and W.min() > 0
bare = np.linalg.eigvalsh(h_sym)

# --- derivative of the energy with respect to one occupation, frozen orbitals
g_test = random_start(N)
n_test, c_test = np.linalg.eigh(g_test)
for k in (3, 8):
    pk = np.outer(c_test[:, k], c_test[:, k])
    d = 1e-4
    slope = (local_exchange(g_test + d * pk, h_sym)[0]
             - local_exchange(g_test - d * pk, h_sym)[0]) / (2 * d)
    level = c_test[:, k] @ local_exchange(g_test, h_sym)[1] @ c_test[:, k]
    assert abs(slope - level) < 1e-5

# --- symmetric Hartree functional against closed forms
e_ens, g_ens, h_ens = ensemble_minimum(hartree, h_sym, N)
full, frac, empty, occ_frac = level_groups(g_ens, h_ens)
w_sum = W[0].sum()
e_formula = -(5 + np.sqrt(5)) * hopping + N**2 * w_sum / (2 * M)
mu_formula = -np.sqrt(5) * hopping + N * w_sum / M
assert abs(e_ens - e_formula) < 1e-8
assert len(frac) == 3 and np.allclose(frac, mu_formula, atol=1e-7)
assert np.allclose(occ_frac, 1 / 3, atol=1e-6)
assert np.allclose(np.diag(g_ens), N / M, atol=1e-7)
assert full.max() < mu_formula < empty.min() and commutator(g_ens, h_ens) < 1e-7

# --- best determinant of the same functional: a hole below an occupied level
e_det, p_det, h_det = best_determinant(hartree, h_sym)
eps_i, vi, eps_a, va = frontier(p_det, h_det)
hole = eps_i - eps_a
move = np.outer(va, va.conj()) - np.outer(vi, vi.conj())
d_rho = abs(va) ** 2 - abs(vi) ** 2
curvature = d_rho @ W @ d_rho
for t in (0.4, 1.0):
    direct = hartree(p_det + t * move, h_sym)[0] - e_det
    assert abs(direct - (-t * hole + 0.5 * t**2 * curvature)) < 1e-9
assert commutator(p_det, h_det) < 1e-4
assert e_det > e_ens + 1e-3 and hole > 1e-3
t_best = hole / curvature
e_line = hartree(p_det + t_best * move, h_sym)[0]
assert 0 < t_best < 1 and e_ens - 1e-8 < e_line < e_det

# --- site shifts: occupations adjust and keep the levels together
neighbour = np.where(shell[0] == 1)[0][0]
site_shift = np.zeros(M)
site_shift[0], site_shift[neighbour] = 0.10, -0.05
h_dis = h_sym + np.diag(site_shift)
bare_dis = np.linalg.eigvalsh(h_dis)[1:4]
e_dis, g_dis, heff_dis = ensemble_minimum(hartree, h_dis, N)
full_d, frac_d, empty_d, occ_d = level_groups(g_dis, heff_dis)
mu_dis = frac_d.mean()
assert len(frac_d) == 3 and np.ptp(frac_d) < 1e-7 and np.ptp(bare_dis) > 1e-3
assert np.ptp(occ_d) > 1e-2
assert full_d.max() < mu_dis < empty_d.min() and commutator(g_dis, heff_dis) < 1e-7
dn = 0.02
e_plus = ensemble_minimum(hartree, h_dis, N + dn)[0]
e_minus = ensemble_minimum(hartree, h_dis, N - dn)[0]
slope_n = (e_plus - e_minus) / (2 * dn)
assert abs(slope_n - mu_dis) < 1e-4
for other in (1, 3):
    e_other = ensemble_minimum(hartree, h_dis, other)[0]
    assert e_other > e_dis + mu_dis * (other - N)

# --- nonconvex functional: filling pattern at the stationary point found
h_rand = h_sym + np.diag(rng.normal(scale=0.5, size=M))
e_x, g_x, h_x = ensemble_minimum(local_exchange, h_rand, N, steps=5000)
full_x, frac_x, empty_x, occ_x = level_groups(g_x, h_x)
rho_x = np.maximum(np.diag(g_x), 1e-12)
hess_min = np.linalg.eigvalsh(
    W - np.diag(exchange_strength / 3 * rho_x ** (-2 / 3)))[0]
assert hess_min < 0 and commutator(g_x, h_x) < 1e-5
below = np.concatenate([full_x, frac_x])
above = np.concatenate([frac_x, empty_x])
assert below.max() <= above.min() + 1e-5

# --- Hartree-Fock: determinant, gap, broken symmetry
e_hf, p_hf, h_hf = best_determinant(hartree_fock, h_sym)
hf_i, ui, hf_a, ua = frontier(p_hf, h_hf)
gap = hf_a - hf_i
pair = np.outer(ua, ui) - np.outer(ui, ua)
j_minus_k = 0.5 * np.sum(W * abs(pair) ** 2)
move_hf = np.outer(ua, ua.conj()) - np.outer(ui, ui.conj())
for t in (0.4, 1.0):
    direct = hartree_fock(p_hf + t * move_hf, h_sym)[0] - e_hf
    assert abs(direct - (t * gap - t**2 * j_minus_k)) < 1e-9
assert commutator(p_hf, h_hf) < 1e-4
assert j_minus_k > 0 and gap >= j_minus_k - 1e-6
hf_runs = [ensemble_minimum(hartree_fock, h_sym, N, True) for _ in range(6)]
for _, g_run, _ in hf_runs:
    n_run = np.linalg.eigvalsh(g_run)
    assert np.max(np.minimum(abs(n_run), abs(1 - n_run))) < 1e-8
e_hf_ens = min(r[0] for r in hf_runs)
# the energy is nearly flat in the orientation of the orbital, hence 1e-3 eV
assert -1e-7 < e_hf_ens - e_hf < 1e-3
e_hf_frac = hartree_fock(g_ens, h_sym)[0]
assert e_hf_frac > e_hf
average = np.zeros((M, M), complex)
for k in range(4):
    average[shell == k] = p_hf[shell == k].mean()
asymmetry = np.linalg.norm(p_hf - average)
assert asymmetry > 0.1

# --- Hartree-Fock at noninteger particle number: one isolated fractional level
n_half = 2.5
runs = [ensemble_minimum(hartree_fock, h_sym, n_half, True) for _ in range(4)]
e_half, g_half, h_half = min(runs, key=lambda r: r[0])
full_h, frac_h, empty_h, occ_h = level_groups(g_half, h_half)
assert len(frac_h) == 1 and abs(occ_h[0] - 0.5) < 1e-8
gap_down, gap_up = frac_h[0] - full_h.max(), empty_h.min() - frac_h[0]
assert min(gap_down, gap_up) > 0.05


def show(label, value, unit="eV", digits=4):
    text = " ".join(f"{x:.{digits}f}" for x in np.atleast_1d(value))
    print(f"{label}: {text} {unit}".rstrip())


print(f"sites {M}, particles {N}, rank of axis projectors {axis_rank}")
show("hopping", hopping, digits=1)
show("repulsion same/near/second/opposite", repulsion, digits=1)
show("sum of repulsions from one site", w_sum, digits=1)
show("smallest eigenvalue of W", w_min)
show("bare levels", bare, digits=3)
print("HARTREE FUNCTIONAL, SYMMETRIC")
show("ensemble energy, numerical", e_ens, digits=6)
show("ensemble energy, closed form", e_formula, digits=6)
show("mu, closed form", mu_formula, digits=6)
show("full level", full)
show("fractional levels", frac, digits=6)
show("their occupations", occ_frac, "", 6)
show("lowest empty level", empty[0])
print("HARTREE FUNCTIONAL, BEST DETERMINANT FOUND")
show("energy", e_det, digits=6)
show("energy above ensemble", e_det - e_ens, digits=6)
show("highest occupied level", eps_i)
show("lowest empty level", eps_a)
show("depth of hole", hole)
show("curvature D", curvature)
show("best transfer t", t_best, "")
show("energy at best transfer", e_line, digits=6)
print("HARTREE FUNCTIONAL, SHIFTED SITES")
show("two site shifts", [site_shift[0], site_shift[neighbour]], digits=2)
show("bare shell levels", bare_dis, digits=5)
show("self-consistent shell levels", frac_d, digits=5)
show("their occupations", occ_d, "")
show("dE/dN by finite difference", slope_n, digits=5)
print("LOCAL EXCHANGE, NONCONVEX, RANDOM SITE ENERGIES")
show("exchange strength", exchange_strength, digits=1)
show("lowest curvature in density", hess_min, digits=3)
print(f"full {len(full_x)}, fractional {len(frac_x)}, empty {len(empty_x)}")
show("highest full or fractional level", below.max())
show("lowest fractional or empty level", above.min())
print("HARTREE-FOCK")
show("best determinant energy", e_hf, digits=5)
show("best ensemble-search energy", e_hf_ens, digits=5)
show("energy with occupations 1,1/3,1/3,1/3", e_hf_frac, digits=5)
show("highest occupied, lowest empty level", [hf_i, hf_a])
show("gap", gap)
show("J-K", j_minus_k)
show("distance of g from symmetric average", asymmetry, "")
show("N=2.5: fractional occupation", occ_h, "")
show("N=2.5: gaps below and above that level", [gap_down, gap_up], digits=3)
print("tests ok")
```

Printed output:

```
sites 12, particles 2, rank of axis projectors 6
hopping: 1.0 eV
repulsion same/near/second/opposite: 4.0 2.0 1.0 0.8 eV
sum of repulsions from one site: 19.8 eV
smallest eigenvalue of W: 0.9639 eV
bare levels: -5.000 -2.236 -2.236 -2.236 1.000 1.000 1.000 1.000 1.000 2.236 2.236 2.236 eV
HARTREE FUNCTIONAL, SYMMETRIC
ensemble energy, numerical: -3.936068 eV
ensemble energy, closed form: -3.936068 eV
mu, closed form: 1.063932 eV
full level: -1.7000 eV
fractional levels: 1.063932 1.063932 1.063932 eV
their occupations: 0.333333 0.333333 0.333333
lowest empty level: 4.3000 eV
HARTREE FUNCTIONAL, BEST DETERMINANT FOUND
energy: -3.922485 eV
energy above ensemble: 0.013583 eV
highest occupied level: 1.0904 eV
lowest empty level: 1.0095 eV
depth of hole: 0.0810 eV
curvature D: 0.2632 eV
best transfer t: 0.3076
energy at best transfer: -3.934937 eV
HARTREE FUNCTIONAL, SHIFTED SITES
two site shifts: 0.10 -0.05 eV
bare shell levels: -2.24694 -2.23607 -2.21326 eV
self-consistent shell levels: 1.06799 1.06799 1.06799 eV
their occupations: 0.2280 0.3559 0.4160
dE/dN by finite difference: 1.06799 eV
LOCAL EXCHANGE, NONCONVEX, RANDOM SITE ENERGIES
exchange strength: 4.0 eV
lowest curvature in density: -6.340 eV
full 2, fractional 0, empty 10
highest full or fractional level: -1.8073 eV
lowest fractional or empty level: -0.9125 eV
HARTREE-FOCK
best determinant energy: -6.05115 eV
best ensemble-search energy: -6.05114 eV
energy with occupations 1,1/3,1/3,1/3: -5.53907 eV
highest occupied, lowest empty level: -1.0630 0.4735 eV
gap: 1.5366 eV
J-K: 1.5000 eV
distance of g from symmetric average: 0.8189
N=2.5: fractional occupation: 0.5000
N=2.5: gaps below and above that level: 0.768 0.767 eV
tests ok
```
